# Paired UHF charge occupations and the UNO-CAS active-space rule

## 1. The symmetry that fixes the form

Consider an unrestricted Hartree–Fock (UHF) determinant with $N_\alpha$ occupied alpha orbitals $\varphi_i$ and $N_\beta$ occupied beta orbitals $\chi_j$. Each set is orthonormal, but the two sets need not be orthogonal to each other. We take $N_\alpha\ge N_\beta$; otherwise the spin labels are exchanged. The spatial density operators

$$P^\alpha=\sum_i|\varphi_i\rangle\langle\varphi_i|,\qquad P^\beta=\sum_j|\chi_j\rangle\langle\chi_j|$$

are projectors. Their sum $P=P^\alpha+P^\beta$ is the charge density matrix, and their difference $M=P^\alpha-P^\beta$ is the spin density matrix. The eigenfunctions of $P$ are the UHF charge natural orbitals (UNOs), and its eigenvalues $n$ are their occupations, with $0\le n\le2$.

Since $P^\alpha=(P+M)/2$ and $P^\beta=(P-M)/2$ are idempotent,

$$(P+M)^2=2(P+M),\qquad (P-M)^2=2(P-M).$$

Half the sum and half the difference of these equations are

$$P^2+M^2=2P,\qquad PM+MP=2M. \tag{1}$$

The second relation can be written $(P-1)M=-M(P-1)$. If $Pf=nf$, it follows that

$$P(Mf)=(2-n)\,Mf .$$

The first relation gives the norm of the new function, for normalized $f$:

$$\|Mf\|^2=\langle f|M^2|f\rangle=\langle f|2P-P^2|f\rangle=n(2-n).$$

This is nonzero for $0<n<2$. Thus $M$ maps the eigenspace of a fractional occupation $n$ one-to-one into that of $2-n$. The same argument works in reverse, so the two eigenspaces have equal dimension. The fractional spectrum is symmetric about 1, and occupations must have the form $1\pm x$.

The value of $x$ can depend only on the relative position of the two occupied spaces. Rotating orbitals within either space changes neither projector, but it changes the overlap matrix $D_{ij}=\langle\varphi_i|\chi_j\rangle$ into $U^\dagger DV$, with $U$ and $V$ unitary. The numbers that survive such rotations are the singular values of $D$. For one alpha and one beta orbital with overlap modulus $T$, the trace of $P^2$ determines $x$:

$$\operatorname{Tr}P^2=\operatorname{Tr}P^\alpha+\operatorname{Tr}P^\beta+2\operatorname{Tr}P^\alpha P^\beta=2+2T^2,$$

$$(1+x)^2+(1-x)^2=2+2x^2 .$$

Hence $x=T$. Corresponding orbitals reduce the general case to this one.

## 2. Corresponding orbitals

Write the singular value decomposition as $D=U\Sigma V^\dagger$, where $\Sigma$ is an $N_\alpha\times N_\beta$ matrix with nonnegative diagonal entries $T_k$, $k=1,\dots,N_\beta$. Define

$$a_k=\sum_i\varphi_iU_{ik},\qquad b_k=\sum_j\chi_jV_{jk}.$$

Their overlap follows by substitution:

$$\langle a_k|b_l\rangle=\sum_{ij}U_{ik}^*D_{ij}V_{jl}=(U^\dagger DV)_{kl}=T_k\delta_{kl}. \tag{2}$$

The rotations multiply the many-electron determinant by the phase $\det U\det V$. They leave the projectors unchanged because $UU^\dagger=1$ and $VV^\dagger=1$. By the Cauchy–Schwarz inequality, $0\le T_k\le1$.

The overlap in the result is therefore that of corresponding orbitals. The overlap of the $k$th canonical alpha orbital with the $k$th canonical beta orbital is in general a different number.

If $N_\alpha>N_\beta$, there remain $N_\alpha-N_\beta$ alpha orbitals $a_m$ orthogonal to every $b_l$. They are called unmatched below.

## 3. Occupations and natural orbitals

Apply $P=\sum_l|a_l\rangle\langle a_l|+\sum_l|b_l\rangle\langle b_l|$ to one pair. Orthonormality within each set and equation (2) leave

$$Pa_k=a_k+T_kb_k,\qquad Pb_k=T_ka_k+b_k .$$

The space spanned by $a_k$ and $b_k$ is thus invariant under $P$, and the spaces of different pairs are mutually orthogonal. Adding and subtracting gives

$$P(a_k+b_k)=(1+T_k)(a_k+b_k),$$

$$P(a_k-b_k)=(1-T_k)(a_k-b_k).$$

The normalization follows from $\|a_k\pm b_k\|^2=1+1\pm2T_k$. For $T_k<1$ the natural orbitals are

$$u_k=\frac{a_k+b_k}{\sqrt{2(1+T_k)}},\qquad v_k=\frac{a_k-b_k}{\sqrt{2(1-T_k)}}, \tag{3}$$

with occupations

$$n_{u_k}=1+T_k,\qquad n_{v_k}=1-T_k. \tag{4}$$

An unmatched alpha orbital satisfies $Pa_m=a_m$ and has occupation 1. Functions orthogonal to all occupied orbitals have occupation 0. This exhausts the space. The sum is $2N_\beta+(N_\alpha-N_\beta)=N_\alpha+N_\beta$, as required.

Two limits need care in a program.

- **$T_k=1$.** Here $a_k=b_k$, so $a_k-b_k$ is the null vector. The pair contributes one orbital of occupation 2, and the formula supplies no partner orbital. This is the closed-shell limit.
- **$T_k=0$.** Both occupations equal 1. Any orthonormal combination of $a_k$ and $b_k$ is then a natural orbital, and further mixing with unmatched orbitals is allowed. Diagonalizing $P$ determines this subspace but not the individual functions in equation (3).

More generally, equal occupations fix only a subspace. The theorem needs a single determinant with separate alpha and beta orbitals, but nowhere uses self-consistency. It therefore also holds at an unconverged iteration, provided that both density matrices are projectors.

The map found in Section 1 can now be made explicit. From $Ma_k=a_k-T_kb_k$ and $Mb_k=T_ka_k-b_k$,

$$M(a_k+b_k)=(1+T_k)(a_k-b_k).$$

Dividing by $\sqrt{2(1+T_k)}$ and using $a_k-b_k=\sqrt{2(1-T_k)}\,v_k$ gives

$$Mu_k=\sqrt{1-T_k^2}\;v_k .$$

In the UNO basis the spin density of a pair is the coupling between its two members. It vanishes when the alpha and beta orbitals coincide.

## 4. Spin contamination from the same overlaps

With spins in units of $\hbar$, use $S^2=S_z(S_z+1)+S_-S_+$. The determinant has $S_z=(N_\alpha-N_\beta)/2$, and $\langle S_-S_+\rangle$ is the squared norm of $S_+\Psi$.

The operator $S_+$ produces a sum of terms, in each of which one beta electron in $b_l$ becomes an alpha electron in the same spatial orbital. The part of $b_l$ inside the occupied alpha space is $T_la_l$, and the Pauli principle removes it. The remainder $b_l-T_la_l$ has squared norm

$$1-2T_l^2+T_l^2=1-T_l^2 .$$

Terms with different $l$ are orthogonal because different beta orbitals are missing. Therefore

$$\langle S^2\rangle=S_z(S_z+1)+\sum_{k=1}^{N_\beta}(1-T_k^2). \tag{5}$$

Each summand equals $n_{u_k}n_{v_k}$. A pair with $T_k$ close to 1 contributes little spin contamination and has occupations close to 2 and 0.

## 5. What a pair contains

Let $c_k^2=(1+T_k)/2$ and $s_k^2=(1-T_k)/2$, with positive roots. Equation (3) becomes $a_k+b_k=2c_ku_k$ and $a_k-b_k=2s_kv_k$, so

$$a_k=c_ku_k+s_kv_k,\qquad b_k=c_ku_k-s_kv_k. \tag{6}$$

Dropping the index for one pair, the spatial product is

$$a(1)b(2)=c^2u(1)u(2)-s^2v(1)v(2)-cs\,[u(1)v(2)-v(1)u(2)] .$$

After antisymmetrization with the spins, the first two terms accompany the singlet spin function. The bracket is antisymmetric in space and accompanies the triplet spin function with zero spin projection. Its weight is $2c^2s^2=(1-T^2)/2$.

The singlet part has the two configurations needed to describe a stretched bond: both electrons in $u$, or both in $v$. In the determinant their coefficient ratio is tied to the overlap, $-s^2/c^2=-(1-T)/(1+T)$, and the triplet part comes with them. A complete-active-space (CAS) calculation varies the coefficients independently and can remove the triplet part.

Equation (6) has a variational consequence. Put UNOs of occupation 2 in the inactive core and all UNOs of fractional occupation, together with unmatched orbitals, in the active space. A UNO of occupation 2 is an orbital with $a_k=b_k$, so it is doubly occupied in the determinant. By equation (6) the remaining $a_k$ and $b_k$ lie in the active space, as do the unmatched orbitals. The UHF determinant therefore lies in this CAS. With the same Hamiltonian and the same $S_z$,

$$E_0^{\rm CAS}\le E_{\rm UHF}. \tag{7}$$

Here $E_0^{\rm CAS}$ is the lowest CAS configuration-interaction (CAS-CI) energy over all total spins compatible with $S_z$. If the calculation is restricted to one total spin, the inequality is guaranteed only when the lowest state has that spin. It is also not guaranteed once fractional pairs are dropped.

## 6. The active-space rule

The UNO-CAS rule selects orbitals with

$$0.02<n<1.98 .$$

This window is symmetric about 1. By equation (4), it accepts both members of a pair when $T_k<0.98$ and neither member otherwise. Unmatched orbitals are accepted because their occupation is 1. If $p$ pairs are selected, the number of active orbitals is

$$N_{\rm orb}=2p+N_\alpha-N_\beta ,$$

and the sum of their occupations is

$$\sum_{k\ {\rm selected}}[(1+T_k)+(1-T_k)]+(N_\alpha-N_\beta)=2p+N_\alpha-N_\beta .$$

The active space has as many electrons as orbitals, and their number is an integer without rounding. Each rejected pair carries two electrons in total. They are placed in $u_k$, which becomes inactive, while $v_k$ is left empty. There are $N_\beta-p$ inactive orbitals, and the electron count closes:

$$2(N_\beta-p)+2p+N_\alpha-N_\beta=N_\alpha+N_\beta .$$

An asymmetric window can split a pair. The occupations of the selected orbitals then need not sum to an integer.

Pairing explains this balance, but it does not derive the number 0.02, which is a convention. Its meaning for the UHF determinant can nevertheless be calculated. Rejecting pair $k$ retains only configurations in which both its electrons occupy $u_k$. By equation (6), the amplitude of that part is $c_k^2$. Different pairs occupy orthogonal spaces, so their weights multiply:

$$W=\prod_{k\ {\rm rejected}}c_k^4=\prod_{k\ {\rm rejected}}\left(\frac{1+T_k}{2}\right)^2. \tag{8}$$

At the edge, $T=0.98$ and the factor is $0.99^2=0.9801$. Each rejected pair therefore removes at most about 2% of the weight present before its rejection. Equation (8) measures the part of the UHF determinant inside the selected CAS. It is neither a bound on the energy error nor the weight of the correlated wave function.

## 7. Implementation

In a nonorthogonal real or complex basis with overlap matrix $S$ (a matrix here, not a spin), let $C_\alpha$ and $C_\beta$ hold the occupied coefficients as columns.

1. Form $D=C_\alpha^\dagger SC_\beta$ and compute its full singular value decomposition. The full $U$ is needed to obtain the unmatched orbitals.
2. Rotate the coefficients to $C_\alpha U$ and $C_\beta V$. Reset singular values that exceed 1 through rounding to 1.
3. Select the pairs with $T_k<0.98$ and construct both $u_k$ and $v_k$ from equation (3). Add all unmatched alpha orbitals.
4. For each rejected pair, construct $u_k$ and make it inactive. A CAS-CI calculation does not need the rejected $v_k$.

Step 4 avoids dividing by $\sqrt{2(1-T_k)}$ when $T_k$ is nearly 1, where small errors in $a_k-b_k$ would be amplified. If orbital optimization follows, the remaining virtual space can be completed by orthogonalization against the inactive and active orbitals.

Direct diagonalization is an independent route. With $\mathbf P=C_\alpha C_\alpha^\dagger+C_\beta C_\beta^\dagger$, the coefficient vectors obey

$$\mathbf P S\mathbf c=n\mathbf c .$$

Setting $\mathbf x=S^{1/2}\mathbf c$ turns this into the Hermitian problem $S^{1/2}\mathbf P S^{1/2}\mathbf x=n\mathbf x$. Diagonalizing $\mathbf P$ alone gives the wrong occupations in general, because it omits the metric. Members of a degenerate set should be selected or rejected together, so a threshold should not be placed where rounding could divide them.

## 8. A hexagonal H6 ring

The example is a regular H6 hexagon of side $R$, treated with UHF in the cc-pVDZ basis. There are three alpha and three beta electrons, and the starting density has alternating spins around the ring. The solutions found from this start give:

| $R$ (bohr) | $T_1$ | $T_2=T_3$ | Active orbitals |
|---:|---:|---:|---:|
| 2.0 | 1.0000 | 1.0000 | 0 |
| 2.4 | 0.9873 | 0.9304 | 4 |
| 2.6 | 0.9509 | 0.7918 | 6 |
| 3.0 | 0.8451 | 0.5734 | 6 |
| 4.0 | 0.4923 | 0.2596 | 6 |

The second and third overlaps agree to the printed digits. At 2.0 bohr the alpha and beta spaces coincide to this precision, and the rule selects nothing. The two equal overlaps cross 0.98 at 2.34 bohr, and the largest crosses it at 2.45 bohr. Between these sides the rule selects four electrons in four orbitals, written CAS(4,4). All numbers in this section refer to cc-pVDZ and are not basis-set limits. In cc-pVTZ the overlaps at 2.39 and 3.00 bohr change by up to 0.0013, the two crossings move inward by a few thousandths of a bohr (to about 2.33 and 2.44 bohr), and the UHF and CAS-CI total energies drop by about 0.004 hartree. The two energy differences quoted below change by less than 0.0001 hartree.

### All pairs active: $R=3.00$ bohr

The overlaps are 0.84513, 0.57338 and 0.57338. Equation (4) gives

$$1\pm0.84513=1.84513,\;0.15487,$$

$$1\pm0.57338=1.57338,\;0.42662\quad\text{(twice)}.$$

Direct diagonalization gives the same six values. Equation (5), with $S_z=0$, yields

$$\langle S^2\rangle=3-(0.7142+2\times0.3288)=1.6282 .$$

All six orbitals lie in the window, so the selected space is CAS(6,6) and $W=1$. The energies are:

- RHF: $-3.007741$ hartree
- UHF: $-3.074552$ hartree
- CAS(6,6)-CI: $-3.147664$ hartree

The CAS energy is 0.073112 hartree below UHF, consistent with equation (7), and its state has $\langle S^2\rangle=0.0000$. If the pair with the largest $T$ were rejected despite the rule, the retained UHF weight would be $(1.84513/2)^2=0.8511$.

The natural occupations of the CAS state are 1.887, 1.749, 1.749, 0.252, 0.252 and 0.109. They are closer to 2 and 0 than the UHF values. Their pairing is only approximate: the outer two sum to 1.9965, a defect of 0.0035. Equation (1) does not apply to this state, since its alpha and beta density matrices are not projectors.

### One pair rejected: $R=2.39$ bohr

Here the overlaps are 0.98879, 0.93797 and 0.93797. The first pair has occupations 1.98879 and 0.01121, both outside the window. The other two have occupations 1.93797 and 0.06203, all inside it. The rule selects CAS(4,4), with retained weight

$$W=\left(\frac{1.98879}{2}\right)^2=0.9888 .$$

The energies show why this weight must not be read as an energy criterion:

- UHF: $-3.172063$ hartree
- CAS(4,4)-CI: $-3.221580$ hartree
- CAS(6,6)-CI: $-3.259571$ hartree

Rejecting a pair that removes only 1.1% of the UHF weight raises the CAS-CI energy by 0.037991 hartree relative to CAS(6,6). In the CAS(6,6) state, the outer occupations are 1.962 and 0.035, which would both fall inside the window. Measured against the CAS(6,6) state, UHF underestimates the fractional occupation at this geometry, whereas at 3.00 bohr it overestimates it. The freedom to vary the ratio of the $v^2$ and $u^2$ coefficients of the rejected pair explains little of the energy difference. Adding to CAS(4,4) only the configurations with $v_1$ doubly occupied and $u_1$ empty lowers the energy by 0.0011 hartree. The rest comes from configurations in which $u_1$ and $v_1$ are singly occupied or together hold other than two electrons.

## 9. Conditions for use

The exact pairing belongs to the determinant. It is not guaranteed for fractionally occupied or thermally smeared alpha and beta densities, averages of several determinants, or correlated density matrices, because the idempotency used in equation (1) is then lost.

The selection also depends on which UHF solution is supplied. Different solutions can have different overlaps and hence different active spaces. A solution with $N_\alpha=N_\beta$ that returns to RHF has $T_k=1$ for every pair and gives an empty active space. This reports that the determinant has no spin polarization; it does not show that correlation is negligible. Near the onset of symmetry breaking, as at 2.39 bohr here, the selected space should be compared with one that includes the next pair.

The numerical check tests the occupations by direct diagonalization, and the energy, spin and retained weights by expanding the UHF determinant in CAS determinants.

## Table of computed values

```
H6 ring, UHF/cc-pVDZ; 3 alpha and 3 beta electrons
basis functions: 30
open-shell random test, largest occupation error: 6.7e-16
window: 0.02 < n < 1.98; edge overlap T = 0.98
UHF weight kept per dropped pair at edge: 0.9801
scan: R/bohr | T1 T2 T3 | <S^2> | active orbitals
2.0 | 1.0000 1.0000 1.0000 | 0.0000 | 0
2.4 | 0.9873 0.9304 0.9304 | 0.2939 | 4
2.6 | 0.9509 0.7918 0.7918 | 0.8418 | 6
3.0 | 0.8451 0.5734 0.5734 | 1.6282 | 6
4.0 | 0.4923 0.2596 0.2596 | 2.6228 | 6
smallest T crosses the edge at R = 2.34 bohr
largest T crosses the edge at R = 2.45 bohr
--- H6 ring, side R = 3.00 bohr ---
overlaps T: 0.84513 0.57338 0.57338
six largest UHF charge occupations: 1.84513 1.57338 1.57338 0.42662 0.42662 0.15487
UHF <S^2>: 1.62821
rule selects CAS(6,6) (electrons, orbitals)
UHF weight inside selected CAS: 1.00000
UHF weight if only the largest-T pair is dropped: 0.85113
E(RHF): -3.007741 hartree
E(UHF): -3.074552 hartree
E(selected CAS-CI): -3.147664 hartree, <S^2> 0.0000
E(CAS(6,6)-CI): -3.147664 hartree, <S^2> 0.0000
CAS(6,6) natural occupations: 1.88735 1.74946 1.74946 0.25228 0.25228 0.10917
largest CAS pairing defect |n + n' - 2|: 0.003480
--- H6 ring, side R = 2.39 bohr ---
overlaps T: 0.98879 0.93797 0.93797
six largest UHF charge occupations: 1.98879 1.93797 1.93797 0.06203 0.06203 0.01121
UHF <S^2>: 0.26273
rule selects CAS(4,4) (electrons, orbitals)
UHF weight inside selected CAS: 0.98882
UHF weight if only the largest-T pair is dropped: 0.98882
E(RHF): -3.170810 hartree
E(UHF): -3.172063 hartree
E(selected CAS-CI): -3.221580 hartree, <S^2> 0.0000
E(CAS(6,6)-CI): -3.259571 hartree, <S^2> 0.0000
CAS(6,6) natural occupations: 1.96197 1.89850 1.89850 0.10291 0.10291 0.03521
largest CAS pairing defect |n + n' - 2|: 0.002826
```
